# Scattering time and lost electron interference in a room-temperature copper line: verification in Python

```python
"""Result under test: copper at 300 K has a scattering time near 25 fs, and
lattice motion dephases time-reversed electron loops within a few collisions.
tau = m/(n e^2 rho); for collisions at rate 1/tau, loop coherence after time t is
F = exp(-(t/tau)*(1 - (sin(wD t/2)/(wD t/2))^2)), wD = Debye frequency.
Relative correction from diffusive loops = -(2 pi vF/kF^2) * integral of W(t) F(t),
W = return density, vF and kF = Fermi velocity and wave number.
Shorter loops, which lattice motion hardly dephases, add roughly 1000 ppm to the
reduction and are not included.
Without spin-orbit scattering, a frozen long line instead loses one third of
2e^2/h of conductance; in a 100 um copper line that scattering makes it a gain.
Material inputs are rough typical values; SI units are used internally."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import gammainc

rng = np.random.default_rng(12)
hbar, kB, e, m = sc.hbar, sc.k, sc.e, sc.m_e
rho, density, temperature, debye_T = 1.7e-8, 8.5e28, 300.0, 340.0
atom_mass = 64 * sc.atomic_mass
width, length = 100e-9, 100e-6
area = width**2

tau = m / (density * e**2 * rho)
kF = (3 * np.pi**2 * density)**(1 / 3)
vF = hbar * kF / m
EF = hbar**2 * kF**2 / (2 * m)
mfp = vF * tau
D = vF * mfp / 3
wD = kB * debye_T / hbar
kT = kB * temperature

# Conductivity from a thermal Fermi distribution, without assuming the Drude law
x = np.linspace(0, 1.2, 400001)
theta = kT / EF
f = 1 / (np.exp((x - 1) / theta) + 1)
particle_integral = trapezoid(np.sqrt(x) * f, x)
current_integral = trapezoid(2 / 3 * x**1.5 * f * (1 - f) / theta, x)
assert abs(current_integral / particle_integral - 1) < 1e-4

# Thermal displacement: classical formula against the full Debye average
u2 = 9 * hbar**2 * temperature / (atom_mass * kB * debye_T**2)
ratio = temperature / debye_T
bose_integral = quad(lambda y: y / np.expm1(y), 0, 1 / ratio)[0]
u2_full = 9 * hbar**2 / (atom_mass * kB * debye_T)
u2_full *= ratio**2 * bose_integral + 0.25
assert abs(u2_full / u2 - 1) < 0.05
tau_geometric = 1 / (density * np.pi * u2 * vF)
assert 0.4 < tau_geometric / tau < 2.5

# Absorption and emission factors for an electron at the Fermi level
y = np.linspace(0.1, 3, 30)
bose = 1 / np.expm1(y)
absorb = bose + 1 / (np.exp(y) + 1)
emit = bose + 1 - 1 / (np.exp(-y) + 1)
assert np.allclose(absorb, emit) and np.allclose(absorb, 1 / np.sinh(y))


def coherence(t, phonon_tau=tau, cutoff=wD):
    overlap = np.sinc(cutoff * t / (2 * np.pi))**2
    return np.exp(-t / phonon_tau * (1 - overlap))


def energy_phase(times, shifts, duration):
    """Phase from the changing energy along one complete path."""
    order = np.argsort(times)
    edges = np.append(times[order], duration)
    return -np.sum(np.cumsum(shifts[order]) * np.diff(edges))


def simulated_coherence(duration, cutoff, samples=8000):
    total = 0.0
    for count in rng.poisson(duration / tau, samples):
        times = rng.uniform(0, duration, count)
        shifts = cutoff * np.sqrt(rng.random(count))
        shifts *= rng.choice([-1, 1], count)
        forward = energy_phase(times, shifts, duration)
        backward = energy_phase(duration - times, shifts, duration)
        total += np.cos(forward - backward)
    return total / samples


sim_F = simulated_coherence(2 * tau, wD)
assert abs(sim_F - coherence(2 * tau)) < 0.04
assert abs(simulated_coherence(4 * tau, wD) - coherence(4 * tau)) < 0.04
assert simulated_coherence(4 * tau, wD / 1000, 1000) > 0.999


def dephasing_time(phonon_tau=tau):
    # Solve for a dimensionless time, so the root tolerance is meaningful
    scaled = brentq(lambda s: coherence(s * phonon_tau, phonon_tau)
                    - np.exp(-1), 0.1, 20)
    return scaled * phonon_tau


tau_phi = dephasing_time()
tau_phi_slow = (12 * tau / wD**2)**(1 / 3)
assert abs(tau_phi_slow / tau_phi - 1) < 0.2


def weighted_dephasing_time(weight):
    w = (np.arange(2000) + 0.5) * wD / 2000
    p = weight(w)
    p = p / p.sum()
    def exponent(s):
        return s * (1 - np.sum(p * np.sinc(w * s * tau / np.pi))) - 1
    return tau * brentq(exponent, 0.1, 20)


assert abs(weighted_dephasing_time(lambda w: w) / tau_phi - 1) < 1e-4
tau_phi_bose = weighted_dephasing_time(
    lambda w: w**2 / np.sinh(hbar * w / kT))
tau_phi_large_q = weighted_dephasing_time(lambda w: w**3)

# Volume in which the first and last collisions interfere
z = np.linspace(1e-6, 20 * kF * mfp, 600001)
volume_integrand = (np.sin(z) / z - np.cos(z))**2 * np.exp(-z / (kF * mfp))
coherence_volume = 4 * np.pi / kF**3 * trapezoid(volume_integrand, z)
volume_formula = 2 * np.pi * mfp / kF**2
assert abs(coherence_volume / volume_formula - 1) < 0.01

# Return density from random flights, lengths in mfp and times in tau
walkers, flight_time, radius = 100000, 20.0, 2.0
position = np.zeros((walkers, 3))
remaining = np.full(walkers, flight_time)
while np.any(remaining > 0):
    step = np.minimum(rng.exponential(size=walkers), remaining)
    direction = rng.normal(size=(walkers, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    position += step[:, None] * direction
    remaining -= step
returned = np.mean(np.sum(position**2, axis=1) < radius**2)
diffusive_return = gammainc(1.5, radius**2 / (4 * flight_time / 3))
assert abs(returned / diffusive_return - 1) < 0.15

prefactor = 2 * np.pi * vF / kF**2


def bulk_correction(start):
    # The substitution t = start/s^2 maps the infinite time range to 0..1
    integral = quad(lambda s: coherence(start / s**2), 0, 1, limit=300)[0]
    return prefactor * (4 * np.pi * D)**-1.5 * 2 / np.sqrt(start) * integral


bulk_moving = bulk_correction(tau)
bulk_frozen = 4 * np.pi * (3 / (4 * np.pi))**1.5 / (kF * mfp)**2
frozen_integral = quad(lambda q: q**-1.5, 1, np.inf)[0] / np.sqrt(tau)
frozen_check = prefactor * (4 * np.pi * D)**-1.5 * frozen_integral
assert abs(frozen_check / bulk_frozen - 1) < 1e-6
assert bulk_moving < bulk_frozen


def line_correction(total_tau=tau, phonon_tau=tau, side=width):
    diffusion = vF**2 * total_tau / 3
    t = np.geomspace(total_tau, 40 * phonon_tau, 3000)
    modes = np.arange(151)[:, None]
    decay = np.exp(-diffusion * (np.pi * modes / side)**2 * t)
    transverse = decay.sum(axis=0) / side
    density_back = transverse**2 / np.sqrt(4 * np.pi * diffusion * t)
    return prefactor * trapezoid(density_back * coherence(t, phonon_tau), t)


line_moving = line_correction()
assert abs(line_correction(side=2e-6) / bulk_moving - 1) < 0.08

# Finite line with absorbing ends, from the inverse diffusion matrix
points = 400
spacing = 1 / (points + 1)
matrix = 2 * np.eye(points) - np.eye(points, k=1) - np.eye(points, k=-1)
mean_return = np.trace(np.linalg.inv(matrix / spacing**2))
assert abs(mean_return - 1 / 6) < 1e-4
line_frozen = prefactor * length / (6 * D * area)
resistance = rho * length / area
frozen_quanta = line_frozen / resistance / (2 * e**2 / sc.h)


def random_unitary(count, size):
    a = rng.normal(size=(count, size, size))
    a = a + 1j * rng.normal(size=(count, size, size))
    q, r = np.linalg.qr(a)
    d = np.diagonal(r, axis1=1, axis2=2)
    return q * (d / np.abs(d))[:, None, :]


def append_scatterer(t_left, r_left, s, channels):
    r, tp = s[:, :channels, :channels], s[:, :channels, channels:]
    t, rp = s[:, channels:, :channels], s[:, channels:, channels:]
    middle = t @ np.linalg.inv(np.eye(channels) - r_left @ r)
    return middle @ t_left, rp + middle @ r_left @ tp


# Symmetric matrices obey time reversal; unrestricted unitary ones do not
channels, samples = 10, 3000
identity = np.broadcast_to(np.eye(channels, dtype=complex),
                           (samples, channels, channels))
state_sym = (identity, np.zeros_like(identity))
state_free = (identity, np.zeros_like(identity))
for _ in range(5):
    u = random_unitary(samples, 2 * channels)
    state_sym = append_scatterer(*state_sym, u.transpose(0, 2, 1) @ u, channels)
    state_free = append_scatterer(*state_free, u, channels)
transmission_sym = np.sum(np.abs(state_sym[0])**2) / samples
transmission_free = np.sum(np.abs(state_free[0])**2) / samples
simulated_quanta = transmission_free - transmission_sym
assert abs(simulated_quanta - frozen_quanta) < 0.05
assert line_moving < line_frozen / 100

# Strong spin-orbit scattering makes the spin rotation of a loop random
a = rng.normal(size=(100000, 4))
a /= np.linalg.norm(a, axis=1)[:, None]
spin = np.empty((len(a), 2, 2), dtype=complex)
spin[:, 0, 0], spin[:, 1, 1] = a[:, 0] + 1j*a[:, 3], a[:, 0] - 1j*a[:, 3]
spin[:, 0, 1], spin[:, 1, 0] = a[:, 2] + 1j*a[:, 1], -a[:, 2] + 1j*a[:, 1]
spin_factor = np.mean(np.einsum('nij,nji->n', spin, spin).real) / 2
assert abs(spin_factor + 0.5) < 0.01

# Wall collision rate in a square line, counted on unfolded trajectories
direction = rng.normal(size=(50000, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
start = rng.random((50000, 2))
crossings = np.abs(np.floor(start + 100 * direction[:, :2]) - np.floor(start))
wall_rate_scaled = np.mean(crossings.sum(axis=1)) / 100
assert abs(wall_rate_scaled - 1) < 0.02
surface_ratio = mfp / width
tau_surface = tau / (1 + surface_ratio)
line_surface = line_correction(total_tau=tau_surface)
hot_T = 373.0
tau_hot = tau * temperature / hot_T
line_hot = line_correction(tau_hot, tau_hot)
mass_ratio = 1.4
tau_ee = hbar * EF / kT**2


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input resistivity (rough)", rho * 1e8, "uOhm cm")
show("Input electron density (rough)", density * 1e-6, "cm^-3")
show("Input temperature", temperature, "K")
show("Input Debye temperature (rough)", debye_T, "K")
show("Input atomic mass (rough)", atom_mass / sc.atomic_mass, "u")
show("Input line width and height", width * 1e9, "nm")
show("Input line length", length * 1e6, "um")
show("Scattering time tau", tau * 1e15, "fs")
show("Fermi wave number", kF * 1e-9, "nm^-1")
show("Fermi velocity", vF * 100, "cm/s")
show("Fermi energy", EF / e, "eV")
show("Mean free path", mfp * 1e9, "nm")
show("kF times mean free path", kF * mfp)
show("Diffusion constant", D * 1e4, "cm^2/s")
show("RMS thermal displacement", np.sqrt(u2) * 1e9, "nm")
show("Crude displacement-disc time", tau_geometric * 1e15, "fs")
show("Thermal energy", kT / e * 1000, "meV")
show("Debye phonon energy", hbar * wD / e * 1000, "meV")
show("Mean phonon energy, linear weight", 2*hbar*wD/(3*e)*1000, "meV")
show("hbar/tau", hbar / tau / e * 1000, "meV")
show("Debye frequency times tau", wD * tau)
show("Loop coherence F at 2 tau", coherence(2 * tau))
show("Simulated F at 2 tau", sim_F)
show("Loop coherence F at 4 tau", coherence(4 * tau))
show("Dephasing time, F=1/e", tau_phi * 1e15, "fs")
show("Dephasing time / tau", tau_phi / tau)
show("Slow-phonon dephasing formula", tau_phi_slow * 1e15, "fs")
show("Dephasing length sqrt(D tau_phi)", np.sqrt(D*tau_phi)*1e9, "nm")
show("Bulk reduction, frozen lattice, loops > tau", bulk_frozen * 1e6, "ppm")
show("Bulk reduction, moving lattice, loops > tau", bulk_moving * 1e6, "ppm")
show("Bulk reduction, moving lattice, loops > tau/2", bulk_correction(tau/2)*1e6, "ppm")
show("Bulk reduction, moving lattice, loops > 2 tau", bulk_correction(2*tau)*1e6, "ppm")
show("Line resistance", resistance, "Ohm")
show("Line reduction, frozen, no spin-orbit, diffusive loops", line_frozen * 100, "%")
show("Line reduction, moving lattice, loops > tau", line_moving * 1e6, "ppm")
show("Frozen / moving line reduction, diffusive loops only", line_frozen / line_moving)
show("Equivalent temperature change, loops > tau", line_moving*temperature*1000, "mK")
show("Frozen conductance loss, no spin-orbit", frozen_quanta, "x 2e^2/h")
show("Simulated conductance loss", simulated_quanta, "x 2e^2/h")
show("Surface-hit / phonon rate", surface_ratio)
show("Time with diffuse surfaces", tau_surface * 1e15, "fs")
show("Line reduction with surfaces, loops > shortened tau", line_surface * 1e6, "ppm")
show("Band-mass ratio tried (rough)", mass_ratio)
show("Scattering time with band mass", mass_ratio * tau * 1e15, "fs")
show("Dephasing time with band mass", dephasing_time(mass_ratio*tau)*1e15, "fs")
show("Hot operating temperature", hot_T, "K")
show("Scattering time when hot", tau_hot * 1e15, "fs")
show("Line reduction when hot, loops > shortened tau", line_hot * 1e6, "ppm")
show("Dephasing, thermal phonon weight", tau_phi_bose * 1e15, "fs")
show("Dephasing, cubic phonon weight", tau_phi_large_q * 1e15, "fs")
show("Electron-electron time, rough", tau_ee * 1e12, "ps")
show("Strong spin-orbit factor", spin_factor)
print("success")
```

Running it gives:

```
Input resistivity (rough): 1.7 uOhm cm
Input electron density (rough): 8.5e+22 cm^-3
Input temperature: 300 K
Input Debye temperature (rough): 340 K
Input atomic mass (rough): 64 u
Input line width and height: 100 nm
Input line length: 100 um
Scattering time tau: 24.6 fs
Fermi wave number: 13.6 nm^-1
Fermi velocity: 1.57e+08 cm/s
Fermi energy: 7.05 eV
Mean free path: 38.7 nm
kF times mean free path: 526
Diffusion constant: 203 cm^2/s
RMS thermal displacement: 0.0133 nm
Crude displacement-disc time: 13.4 fs
Thermal energy: 25.9 meV
Debye phonon energy: 29.3 meV
Mean phonon energy, linear weight: 19.5 meV
hbar/tau: 26.8 meV
Debye frequency times tau: 1.09
Loop coherence F at 2 tau: 0.507
Simulated F at 2 tau: 0.505
Loop coherence F at 4 tau: 0.032
Dephasing time, F=1/e: 56.9 fs
Dephasing time / tau: 2.32
Slow-phonon dephasing formula: 53 fs
Dephasing length sqrt(D tau_phi): 34 nm
Bulk reduction, frozen lattice, loops > tau: 5.3 ppm
Bulk reduction, moving lattice, loops > tau: 1.44 ppm
Bulk reduction, moving lattice, loops > tau/2: 3.56 ppm
Bulk reduction, moving lattice, loops > 2 tau: 0.264 ppm
Line resistance: 170 Ohm
Line reduction, frozen, no spin-orbit, diffusive loops: 0.439 %
Line reduction, moving lattice, loops > tau: 3.22 ppm
Frozen / moving line reduction, diffusive loops only: 1.36e+03
Equivalent temperature change, loops > tau: 0.967 mK
Frozen conductance loss, no spin-orbit: 0.333 x 2e^2/h
Simulated conductance loss: 0.289 x 2e^2/h
Surface-hit / phonon rate: 0.387
Time with diffuse surfaces: 17.7 fs
Line reduction with surfaces, loops > shortened tau: 7.23 ppm
Band-mass ratio tried (rough): 1.4
Scattering time with band mass: 34.4 fs
Dephasing time with band mass: 65 fs
Hot operating temperature: 373 K
Scattering time when hot: 19.8 fs
Line reduction when hot, loops > shortened tau: 5.1 ppm
Dephasing, thermal phonon weight: 57.5 fs
Dephasing, cubic phonon weight: 51.4 fs
Electron-electron time, rough: 6.94 ps
Strong spin-orbit factor: -0.499
success
```
